# Choosing the update scheme for evGW0 quasiparticle energies: verification in Python

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values. For water only the five frontier levels from HOMO-2 to LUMO+1 are updated, and the spectral radii and pass counts hold for that choice. With all 13 levels updated in the same basis, plain iteration from the Hartree-Fock energies does not converge within 500 passes, while the Z-weighted update and DIIS do converge.

```python
"""Local convergence of the evGW0 fixed-point iteration (energies in eV).

Self-energy with fixed W0:
  Sigma_n(w; e) = sum_{m,s} w2[n,m,s] / (w - e_m - sign_m * Omega_s),
  sign = -1 for occupied and +1 for empty levels.
Plain update:      e_n <- F_n(e) = h_n + Sigma_n(e_n; e)
Z-weighted update: e_n <- e_n + Z_n (F_n(e) - e_n)
Pole weights P[n,m] = sum_s w2[n,m,s] / (e_n - e_m - sign_m Omega_s)^2,
and 1/Z_n = 1 + sum_m P[n,m].
Results under test:
  frozen G : multiplier 1 - 1/Z_n
  plain    : Jacobian J = diag(1 - 1/Z) + P, eigenvalues in |x + a| <= a,
             a = largest off-diagonal row sum of P
  weighted : Jacobian T = diag(Z) P, spectral radius <= 1 - min Z < 1
  DIIS     : solves an affine problem even where plain iteration diverges
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf


class Model:
    """Levels 'active' are updated; all others stay at 'background'."""

    def __init__(self, sign, modes, w2, background, active,
                 mean_field=None, target=None):
        self.sign, self.modes, self.w2 = sign, modes, w2
        self.background, self.active = background, active
        if mean_field is None:          # place a solution at 'target'
            mean_field = target - self.sigma(target, target)[0]
        self.h = mean_field

    def sigma(self, probe, source):
        """Self-energy at 'probe' with G poles at 'source', and P."""
        levels = self.background.copy()
        levels[self.active] = source
        poles = levels[:, None] + self.sign[:, None] * self.modes[None, :]
        gap = probe[:, None, None] - poles[None, :, :]
        return (self.w2 / gap).sum((1, 2)), (self.w2 / gap**2).sum(2)

    def plain(self, e):
        return self.h + self.sigma(e, e)[0]

    def z_factor(self, e):
        return 1 / (1 + self.sigma(e, e)[1].sum(1))

    def weighted(self, e):
        return e + self.z_factor(e) * (self.plain(e) - e)


def jacobian(update, e, step=1e-5):
    """Central finite differences of an update map."""
    columns = []
    for k in range(len(e)):
        d = np.zeros(len(e))
        d[k] = step
        columns.append((update(e + d) - update(e - d)) / (2 * step))
    return np.array(columns).T


def radius(matrix):
    return np.abs(np.linalg.eigvals(matrix)).max()


def iterate(model, update, start, limit=500, tol=1e-9):
    """Return final energies and number of passes (None: no convergence)."""
    e = start.copy()
    for count in range(1, limit + 1):
        if np.abs(model.plain(e) - e).max() < tol:
            return e, count
        e = update(e)
    return e, None


def diis(mapping, start, depth, limit=60, tol=1e-9):
    e, points, residuals = start.copy(), [], []
    for count in range(1, limit + 1):
        r = mapping(e) - e
        if np.abs(r).max() < tol:
            return e, count
        points = (points + [e])[-depth:]
        residuals = (residuals + [r])[-depth:]
        c = np.ones(1)
        if len(points) > 1:
            diff = np.array([r - q for q in residuals[:-1]]).T
            g = np.linalg.lstsq(diff, r, rcond=None)[0]
            c = np.append(g, 1 - g.sum())
        e = c @ (np.array(points) + np.array(residuals))
    return e, None


def multiplier(update, solution, steps=6, offset=1e-6):
    """Error ratio of level 0 in an actual iteration near the solution."""
    e = solution.copy()
    e[0] += offset
    errors = []
    for _ in range(steps):
        e = update(e)
        errors.append(e[0] - solution[0])
    return errors[-1] / errors[-2]


# ---- random many-level models: Jacobians and bounds -------------------
rng = np.random.default_rng(7)
census = {"safe": 0, "low": 0, "low_ok": 0, "mid": 0, "mid_bad": 0}
accepted = 0
while accepted < 300:
    e = np.concatenate([rng.uniform(-20, -8, 3), rng.uniform(1, 10, 3)])
    sign = np.array([-1., -1., -1., 1., 1., 1.])
    modes = rng.uniform(8, 25, 4)
    w = rng.normal(size=(6, 6, 4)) * rng.uniform(0.1, 4)
    w = (w + w.transpose(1, 0, 2)) / 2
    gaps = e[:, None, None] - (e[:, None] + sign[:, None] * modes)[None]
    if np.abs(gaps).min() < 1:          # keep finite differences accurate
        continue
    accepted += 1
    model = Model(sign, modes, w**2, np.zeros(6), np.arange(6), target=e)
    P, Z = model.sigma(e, e)[1], model.z_factor(e)
    J, T = jacobian(model.plain, e), jacobian(model.weighted, e)
    frozen = jacobian(lambda x: model.h + model.sigma(x, e)[0], e)
    assert np.allclose(frozen, np.diag(1 - 1 / Z), atol=1e-5)
    assert np.allclose(J, np.diag(1 - 1 / Z) + P, atol=1e-5)
    assert np.abs(J.sum(1)).max() < 1e-5
    assert np.allclose(T, Z[:, None] * P, atol=1e-5)
    a = (P.sum(1) - np.diag(P)).max()
    assert np.abs(np.linalg.eigvals(J) + a).max() < a + 1e-5
    assert 1 - Z.max() - 1e-5 < radius(T) < 1 - Z.min() + 1e-5
    damped = np.eye(6) + Z.min() * (J - np.eye(6))
    assert radius(damped) < 1 - Z.min() + 1e-5
    contracts = radius(J) < 1
    if Z.min() > 2 / 3:
        census["safe"] += 1
        assert contracts
    elif Z.min() < 0.5:
        census["low"] += 1
        census["low_ok"] += int(contracts)
    else:
        census["mid"] += 1
        census["mid_bad"] += int(not contracts)
assert census["safe"] > 0
print("random models tested:", accepted)
print("min Z > 2/3 (all contract under plain update):", census["safe"])
print("min Z < 1/2:", census["low"],
      "; of these plain still contracts:", census["low_ok"])
print("1/2 <= min Z <= 2/3:", census["mid"],
      "; of these plain is repelled:", census["mid_bad"])

# ---- DIIS on an affine map that plain iteration cannot solve ----------
size = 4
A = rng.uniform(0, 1, (size, size))
np.fill_diagonal(A, 0)
A -= np.diag(A.sum(1))
shift = rng.normal(size=size)
solution = np.linalg.solve(np.eye(size) - A, shift)
found, passes = diis(lambda x: A @ x + shift, np.zeros(size), size + 2,
                     tol=1e-8)
assert radius(A) > 1 and passes is not None and passes <= size + 2
assert np.allclose(found, solution, atol=1e-7)
print(f"affine map, {size} unknowns: spectral radius {radius(A):.3f}, "
      f"DIIS map evaluations {passes}")

# ---- two occupied levels and one mode ---------------------------------
target = np.array([-16., -12.])         # inner level, outer level
omega = 10.
start = target + np.array([0.5, 0.])
print(f"two-level solution: inner {target[0]:.1f}, outer {target[1]:.1f}, "
      f"mode {omega:.1f} eV; start inner {start[0]:.1f} eV")
cases = [("A", 5.7, 0.), ("B", 3., 12.), ("C", 6.5, 0.)]
for name, cross, own in cases:
    w2 = np.array([[own**2, cross**2], [cross**2, own**2]])[:, :, None]
    model = Model(np.array([-1., -1.]), np.array([omega]), w2,
                  np.zeros(2), np.arange(2), target=target)
    P, Z = model.sigma(target, target)[1], model.z_factor(target)
    lam = -(P[0, 1] + P[1, 0])
    J, T = jacobian(model.plain, target), jacobian(model.weighted, target)
    assert np.allclose(np.sort(np.linalg.eigvals(J).real), [lam, 0],
                       atol=1e-6)
    measured = multiplier(model.plain, target)
    assert abs(measured / lam - 1) < 1e-3
    frozen = multiplier(lambda x: model.h + model.sigma(x, target)[0],
                        target)
    assert abs(frozen / (1 - 1 / Z[0]) - 1) < 1e-3
    n_plain = iterate(model, model.plain, start)[1]
    e_weighted, n_weighted = iterate(model, model.weighted, start)
    e_diis, n_diis = diis(model.plain, start, depth=2)
    assert (n_plain is not None) == (abs(lam) < 1)
    assert n_weighted is not None and n_diis is not None
    assert np.allclose(e_weighted, target, atol=1e-7)
    assert np.allclose(e_diis, target, atol=1e-7)
    if name == "A":
        assert Z.min() > 0.5 and n_plain is None
    if name == "B":
        assert Z.min() < 0.5 and n_plain is not None
    if name == "C":
        assert Z.min() < 0.5 and n_plain is None
    print(f"case {name}: cross coupling {cross:.1f} eV, "
          f"self coupling {own:.1f} eV")
    print(f"  h inner {model.h[0]:.4f}, h outer {model.h[1]:.4f} eV")
    print(f"  P11 {P[0, 0]:.4f}, P12 {P[0, 1]:.4f}, P21 {P[1, 0]:.4f}, "
          f"P22 {P[1, 1]:.4f}")
    print(f"  Z inner {Z[0]:.4f}, Z outer {Z[1]:.4f}")
    print(f"  frozen-G multiplier: 1-1/Z {1 - 1 / Z[0]:.4f}, "
          f"measured {frozen:.4f}")
    print(f"  evGW0 plain multiplier: formula {lam:.4f}, "
          f"measured {measured:.4f}")
    print(f"  Z-weighted spectral radius {radius(T):.4f}, "
          f"bound {1 - Z.min():.4f}")
    print(f"  passes (None = not converged in 500): plain {n_plain}, "
          f"Z-weighted {n_weighted}, DIIS {n_diis}")
    if name == "C":
        for label, update in (("plain", model.plain),
                              ("Z-weighted", model.weighted)):
            e, path = start.copy(), [start[0]]
            for _ in range(6):
                e = update(e)
                path.append(e[0])
            print(f"  {label} inner level (eV):",
                  " ".join(f"{x:.3f}" for x in path))

# ---- water: evGW0 from Hartree-Fock with RPA W0 -----------------------
hartree = physical_constants["Hartree energy in eV"][0]
bond, angle = 0.96, 104.5
mol = gto.M(atom=f"O; H 1 {bond}; H 1 {bond} 2 {angle}", basis="6-31g",
            verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
C, hf = mf.mo_coeff, mf.mo_energy * hartree
nmo, nocc = len(hf), mol.nelectron // 2
eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e", aosym="s1"),
                C, C, C, C, optimize=True) * hartree
delta = (hf[None, nocc:] - hf[:nocc, None]).ravel()
npair = len(delta)
K = eri[:nocc, nocc:, :nocc, nocc:].reshape(npair, npair)
root = np.sqrt(delta)
square, vec = np.linalg.eigh(np.diag(delta**2)
                             + 4 * root[:, None] * K * root[None, :])
assert square.min() > 0
modes = np.sqrt(square)
active = np.arange(nocc - 3, nocc + 2)
u = eri[active][:, :, :nocc, nocc:].reshape(len(active), nmo, npair)
w2 = 2 * (u @ (root[:, None] * vec / np.sqrt(modes)))**2
sign = np.where(np.arange(nmo) < nocc, -1., 1.)
water = Model(sign, modes, w2, hf.copy(), active, mean_field=hf[active])

# independent self-energy in the gap: screened interaction by matrix
# inversion on the imaginary axis, then frequency quadrature
middle = (hf[nocc - 1] + hf[nocc]) / 2
t, weight = np.polynomial.legendre.leggauss(200)
scale = 30.
direct = np.zeros(len(active))
flat = u.reshape(-1, npair)
x = middle - hf
for tk, wk in zip(t, weight):
    nu = scale * (1 + tk) / (1 - tk)
    measure = wk * 2 * scale / (1 - tk)**2
    response = -(np.diag((delta**2 + nu**2) / (4 * delta)) + K)
    Wc = (flat * np.linalg.solve(response, flat.T).T).sum(1)
    Wc = Wc.reshape(len(active), nmo)
    direct -= measure / np.pi * (Wc * x / (x**2 + nu**2)).sum(1)
from_poles = water.sigma(np.full(len(active), middle), hf[active])[0]
assert np.allclose(direct, from_poles, atol=1e-6)

e_plain, n_plain = iterate(water, water.plain, hf[active])
e_weighted, n_weighted = iterate(water, water.weighted, hf[active])
e_diis, n_diis = diis(water.plain, hf[active], depth=4)
assert None not in (n_plain, n_weighted, n_diis)
assert np.allclose(e_plain, e_weighted, atol=1e-7)
assert np.allclose(e_plain, e_diis, atol=1e-7)
Z = water.z_factor(e_plain)
P = water.sigma(e_plain, e_plain)[1][:, active]
J = jacobian(water.plain, e_plain)
T = jacobian(water.weighted, e_plain)
assert np.allclose(J, np.diag(1 - 1 / Z) + P, atol=1e-6)
assert np.allclose(T, Z[:, None] * P, atol=1e-6)
assert radius(T) < 1 - Z.min() + 1e-6
print(f"water, RHF/6-31G start: O-H {bond:.2f} angstrom, "
      f"angle {angle:.1f} degrees, {nmo} orbitals, {npair} RPA modes")
print(f"  lowest RPA mode {modes[0]:.3f} eV; largest mid-gap self-energy "
      f"mismatch {np.abs(direct - from_poles).max():.1e} eV")
names = ["HOMO-2", "HOMO-1", "HOMO", "LUMO", "LUMO+1"]
for k, label in enumerate(names):
    print(f"  {label}: HF {hf[active[k]]:.3f} eV, "
          f"evGW0 {e_plain[k]:.3f} eV, Z {Z[k]:.4f}")
print(f"  spectral radius: plain {radius(J):.4f}, "
      f"Z-weighted {radius(T):.4f}, bound {1 - Z.min():.4f}")
print(f"  passes: plain {n_plain}, Z-weighted {n_weighted}, DIIS {n_diis}")
print("no test failed")
```

Output:

```
random models tested: 300
min Z > 2/3 (all contract under plain update): 192
min Z < 1/2: 62 ; of these plain still contracts: 5
1/2 <= min Z <= 2/3: 46 ; of these plain is repelled: 3
affine map, 4 unknowns: spectral radius 3.045, DIIS map evaluations 6
two-level solution: inner -16.0, outer -12.0, mode 10.0 eV; start inner -15.5 eV
case A: cross coupling 5.7 eV, self coupling 0.0 eV
  h inner -21.4150, h outer -14.3207 eV
  P11 0.0000, P12 0.9025, P21 0.1658, P22 0.0000
  Z inner 0.5256, Z outer 0.8578
  frozen-G multiplier: 1-1/Z -0.9025, measured -0.9025
  evGW0 plain multiplier: formula -1.0683, measured -1.0683
  Z-weighted spectral radius 0.2597, bound 0.4744
  passes (None = not converged in 500): plain None, Z-weighted 16, DIIS 8
case B: cross coupling 3.0 eV, self coupling 12.0 eV
  h inner -31.9000, h outer -27.0429 eV
  P11 1.4400, P12 0.2500, P21 0.0459, P22 1.4400
  Z inner 0.3717, Z outer 0.4023
  frozen-G multiplier: 1-1/Z -1.6900, measured -1.6900
  evGW0 plain multiplier: formula -0.2959, measured -0.2959
  Z-weighted spectral radius 0.6042, bound 0.6283
  passes (None = not converged in 500): plain 18, Z-weighted 39, DIIS 7
case C: cross coupling 6.5 eV, self coupling 0.0 eV
  h inner -23.0417, h outer -15.0179 eV
  P11 0.0000, P12 1.1736, P21 0.2156, P22 0.0000
  Z inner 0.4601, Z outer 0.8227
  frozen-G multiplier: 1-1/Z -1.1736, measured -1.1736
  evGW0 plain multiplier: formula -1.3892, measured -1.3892
  Z-weighted spectral radius 0.3094, bound 0.5399
  passes (None = not converged in 500): plain None, Z-weighted 19, DIIS 9
  plain inner level (eV): -15.500 -16.542 -15.139 -17.002 -14.179 -17.803 -11.544
  Z-weighted inner level (eV): -15.500 -16.021 -15.951 -16.002 -15.995 -16.000 -16.000
water, RHF/6-31G start: O-H 0.96 angstrom, angle 104.5 degrees, 13 orbitals, 40 RPA modes
  lowest RPA mode 19.789 eV; largest mid-gap self-energy mismatch 1.4e-14 eV
  HOMO-2: HF -19.283 eV, evGW0 -18.681 eV, Z 0.9609
  HOMO-1: HF -15.245 eV, evGW0 -13.939 eV, Z 0.9542
  HOMO: HF -13.639 eV, evGW0 -11.986 eV, Z 0.9546
  LUMO: HF 5.527 eV, evGW0 5.339 eV, Z 0.9883
  LUMO+1: HF 8.139 eV, evGW0 7.900 eV, Z 0.9849
  spectral radius: plain 0.0191, Z-weighted 0.0373, bound 0.0458
  passes: plain 6, Z-weighted 8, DIIS 5
no test failed
```
